# Why barrier data lose the charge neutrality level near unit pinning factor: a program that tests the result

```python
"""
Charge neutrality level (CNL) from barrier heights, and its loss near S = 1.
Result under test: barrier = S*(W - c) + c - chi, so a line a + S*W gives
    c = (a + chi)/(1 - S),
    var(c) = [s^2/n + s_chi^2 + s^2 (c - Wmean)^2/Q]/(1 - S)^2 (first order),
and the 95 % set for c is unbounded when |1 - S| <= z*s/sqrt(Q).
W: metal work function, c: CNL below vacuum, chi: electron affinity,
S: pinning factor, s: barrier error, s_chi: affinity error,
n: number of metals, Q: sum of squared deviations of W. Energies in eV.
Interface states have constant density; the interlayer is a plain capacitor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf
from scipy.stats import norm

e, hbar, m0 = const.e, const.hbar, const.m_e
temperature = 300.0
kT = const.k * temperature / e

# Rough typical GaAs values and round model inputs
chi, gap, cnl = 4.07, 1.42, 4.90
eps_r_semi, eps_r_layer = 12.9, 9.0
mass_e, mass_h = 0.067, 0.5
thickness = 1e-9
donors = 1e22                                  # m^-3
densities = np.array([1e18, 1e17, 1e16])       # m^-2 eV^-1
W = np.array([4.3, 4.5, 4.6, 4.8, 5.0, 5.2])
scatter = np.array([0.03, -0.02, 0.02, 0.04, -0.03, 0.02])
s, s_chi, s_W = 0.03, 0.02, 0.05
layer_barrier, layer_mass = 2.0, 0.3

eps_s = eps_r_semi * const.epsilon_0
cap = eps_r_layer * const.epsilon_0 / thickness
n, Wm = len(W), W.mean()
Q = np.sum((W - Wm)**2)
z = norm.ppf(0.975)
var_S = s**2 / Q
var_a = s**2 * (1 / n + Wm**2 / Q)
cov_aS = -Wm * s**2 / Q
var_d = s**2 / n + s_chi**2
S_true = 1 / (1 + e * densities * thickness
              / (eps_r_layer * const.epsilon_0))


def band_density(mass):
    return 2 * (mass * m0 * const.k * temperature
                / (2 * np.pi * hbar**2))**1.5


fermi_depth = kT * np.log(band_density(mass_e) / donors)


def depletion_charge(phi, doping):
    bending = np.maximum(phi - fermi_depth - kT, 0)
    return np.sqrt(2 * e * eps_s * doping * bending)


def balanced_barrier(work, density, doping):
    """Barrier at which metal, interface and depletion charge sum to zero."""
    def total_charge(phi):
        metal = -cap * (work - chi - phi)
        states = -e * density * (cnl - chi - phi)
        return metal + states + depletion_charge(phi, doping)
    return brentq(total_charge, -2, 4, xtol=1e-13)


def linear_barrier(S, c=cnl, affinity=chi):
    return S * (W - c) + c - affinity


def fit(y):
    slope, intercept = np.polyfit(W, y, 1)
    return slope, intercept


def crossing(slope, intercept, affinity=chi):
    return (intercept + affinity) / (1 - slope)


def sigma_c(S, c):
    return np.sqrt(var_d + (c - Wm)**2 * var_S) / abs(1 - S)


def confidence_set(slope, intercept):
    b = 1 - slope
    d = intercept + chi - b * Wm
    lead = b**2 - z**2 * var_S
    disc = z**2 * (b**2 * var_d + var_S * d**2 - z**2 * var_S * var_d)
    if lead < 0 and disc < 0:
        return "whole line", None
    ends = Wm + (b * d + np.array([-1, 1]) * np.sqrt(disc)) / lead
    return ("interval" if lead > 0 else "outside"), np.sort(ends)


def profile_rise(c, y):
    """Rise of chi-square when c is held and S and chi are refitted."""
    rows = np.column_stack([(W - c) / s, -np.ones(n) / s])
    rows = np.vstack([rows, [0, 1 / s_chi]])
    rhs = np.append((y - c) / s, chi / s_chi)
    best = np.linalg.lstsq(rows, rhs, rcond=None)[0]
    slope, intercept = fit(y)
    free = np.sum((y - intercept - slope * W)**2) / s**2
    return np.sum((rows @ best - rhs)**2) - free


# Linear law against the charge-balance roots
for density, S in zip(densities, S_true):
    roots = [balanced_barrier(w, density, 0.0) for w in W]
    assert np.allclose(roots, linear_barrier(S), atol=1e-9)

# First-order error against the inverse of a numerical information matrix
for S in list(S_true) + [0.999]:
    point, step = np.array([S, cnl, chi]), 1e-4
    jac = np.column_stack([
        (linear_barrier(*(point + step * u))
         - linear_barrier(*(point - step * u))) / (2 * step)
        for u in np.eye(3)])
    info = jac.T @ jac / s**2 + np.diag([0, 0, 1 / s_chi**2])
    assert np.isclose(np.sqrt(np.linalg.inv(info)[1, 1]),
                      sigma_c(S, cnl), rtol=1e-5)

# Simulated regressions: covariance, coverage and spread
rng = np.random.default_rng(12)
trials = 200000
set_cover, bar_cover, simulated_c = [], [], []
for S in S_true:
    y = linear_barrier(S)[:, None] + s * rng.standard_normal((n, trials))
    slopes, intercepts = np.polyfit(W, y, 1)
    affinities = chi + s_chi * rng.standard_normal(trials)
    cov = np.cov(intercepts, slopes)
    assert np.allclose(cov, [[var_a, cov_aS], [cov_aS, var_S]], rtol=0.02)
    estimates = crossing(slopes, intercepts, affinities)
    simulated_c.append(estimates)
    miss = intercepts + affinities - (1 - slopes) * cnl
    allowed = z * np.sqrt(var_d + var_S * (cnl - Wm)**2)
    set_cover.append(np.mean(abs(miss) <= allowed))
    bar_cover.append(np.mean(abs(estimates - cnl)
                             <= z * sigma_c(slopes, estimates)))
assert np.allclose(set_cover, 0.95, atol=0.003)
assert np.isclose(simulated_c[0].std(), sigma_c(S_true[0], cnl), rtol=0.03)

# Power-law tail of the estimate in the nearly unpinned case
tail_at = 3.0
mean_d, sd_d = (1 - S_true[2]) * (cnl - Wm), np.sqrt(var_d)
mean_abs_d = (sd_d * np.sqrt(2 / np.pi) * np.exp(-mean_d**2 / (2 * var_d))
              + mean_d * erf(mean_d / (sd_d * np.sqrt(2))))
tail_formula = (2 * mean_abs_d / tail_at
                * norm.pdf(0, 1 - S_true[2], np.sqrt(var_S)))
tail_simulated = np.mean(abs(simulated_c[2] - Wm) > tail_at)
assert np.isclose(tail_formula, tail_simulated, rtol=0.04)

# Fits of the example and test of each kind of confidence set
data = [linear_barrier(S) + scatter for S in S_true]
fits = np.array([fit(y) for y in data])
c_fit = crossing(fits[:, 0], fits[:, 1])
reverse = np.array([fit(linear_barrier(S) - scatter) for S in S_true])
c_reverse = crossing(reverse[:, 0], reverse[:, 1])
sets = [confidence_set(*f) for f in fits]
kinds = set()
for y in data + [data[2] + 0.1]:
    kind, ends = confidence_set(*fit(y))
    kinds.add(kind)
    if ends is None:
        grid = Wm + np.linspace(-50, 50, 4001)
        assert max(profile_rise(c, y) for c in grid) < z**2
    else:
        assert all(np.isclose(profile_rise(c, y), z**2, rtol=1e-5)
                   for c in ends)
        middle = profile_rise(ends.mean(), y)
        assert (middle < z**2) == (kind == "interval")
assert kinds == {"interval", "whole line", "outside"}

# Work-function errors: false pinning of unpinned data, and added spread
def noisy_metals(S):
    x = W[:, None] + s_W * rng.standard_normal((n, trials))
    y = linear_barrier(S)[:, None] + s * rng.standard_normal((n, trials))
    dx = x - x.mean(axis=0)
    slope = np.sum(dx * y, axis=0) / np.sum(dx**2, axis=0)
    return slope, y.mean(axis=0) - slope * x.mean(axis=0)


slopes, intercepts = noisy_metals(1.0)
false_slope = slopes.mean()
false_c = crossing(false_slope, intercepts.mean())
slope_formula = 1 - (n - 3) * s_W**2 / Q
assert abs(false_slope - slope_formula) < 1e-3
assert abs(false_c - Wm) < 0.03
s_total = np.sqrt(s**2 + S_true**2 * s_W**2)
sigma_with_W = np.sqrt(s_total**2 * (1 / n + (cnl - Wm)**2 / Q)
                       + s_chi**2) / (1 - S_true)
slopes, intercepts = noisy_metals(S_true[0])
affinities = chi + s_chi * rng.standard_normal(trials)
assert np.isclose(crossing(slopes, intercepts, affinities).std(),
                  sigma_with_W[0], rtol=0.05)


# Effects left out of the linear law; the image force is that of a metal
# directly on GaAs with its static permittivity, without the interlayer
def image_lowering(field):
    return np.sqrt(e * field / (4 * np.pi * eps_s))


test_field = 4e6
peak = minimize_scalar(
    lambda x: test_field * x * 1e-9 + e / (16 * np.pi * eps_s * x * 1e-9),
    bounds=(0.1, 50), method="bounded", options={"xatol": 1e-8})
assert np.isclose(peak.fun, image_lowering(test_field), rtol=1e-6)

E00 = hbar / 2 * np.sqrt(donors / (mass_e * m0 * eps_s))
bend = 0.7
width = np.sqrt(2 * eps_s * bend / (e * donors))
action = 2 * width * quad(
    lambda t: np.sqrt(2 * mass_e * m0 * e * bend * (1 - t)**2) / hbar,
    0, 1)[0]
assert np.isclose(action, bend / E00, rtol=1e-8)

shift_charge, shift_both, max_layer_field = [], [], []
all_lowering, all_charge_shift, all_barriers = [], [], []
for density, S in zip(densities, S_true):
    full = np.array([balanced_barrier(w, density, donors) for w in W])
    lowering = image_lowering(depletion_charge(full, donors) / eps_s)
    shift_charge.append(crossing(*fit(full)) - cnl)
    shift_both.append(crossing(*fit(full - lowering)) - cnl)
    max_layer_field.append(np.max(abs(W - chi - full)) / thickness / 1e8)
    all_lowering.extend(lowering)
    all_charge_shift.extend(linear_barrier(S) - full)
    all_barriers.extend(full)
hole_ratio = (band_density(mass_h)
              * np.exp(-(gap - max(all_barriers)) / kT) / donors)
assert hole_ratio < 0.1 and min(all_barriers) > fermi_depth + 3 * kT
decay = np.sqrt(2 * layer_mass * m0 * e * layer_barrier) / hbar
current_error = kT * 2 * decay * thickness


def show(label, values, unit="eV", digits=3):
    text = " ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text} {unit}".rstrip())


show("Work functions W", W, digits=1)
show("Added scatter", scatter, digits=2)
show("Affinity, gap, true CNL", [chi, gap, cnl], digits=2)
show("CNL above valence band", chi + gap - cnl, digits=2)
show("Errors: barrier, affinity, W", [s, s_chi, s_W], digits=2)
show("Permittivities: GaAs, layer", [eps_r_semi, eps_r_layer], "", 1)
show("Masses: electron, hole, layer", [mass_e, mass_h, layer_mass], "m0")
show("Layer thickness", thickness * 1e9, "nm", 1)
show("Layer tunnel barrier", layer_barrier, digits=1)
print(f"Donor density: {donors / 1e6:.1e} cm^-3")
show("Temperature; kT in eV", [temperature, kT], "(K; eV)", 4)
show("Mean W", Wm, digits=4)
show("Q", Q, "eV^2", 4)
show("Standard error of slope", np.sqrt(var_S), "", 4)
show("Standard error of intercept", np.sqrt(var_a), digits=4)
show("Covariance(a,S)", cov_aS, "eV", 6)
show("Correlation(a,S)", cov_aS / np.sqrt(var_a * var_S), "", 5)
show("z for 95 %", z, "", 3)
show("Set bounded for fitted S below", 1 - z * np.sqrt(var_S), "", 3)
print("Three cases, interface states (cm^-2 eV^-1):",
      " ".join(f"{d / 1e4:.0e}" for d in densities))
show("True S", S_true, "", 4)
for number, y in enumerate(data, 1):
    show(f"Barriers, case {number}", y)
show("Fitted S", fits[:, 0], "", 4)
show("Fitted intercept a", fits[:, 1], digits=4)
chi2 = [np.sum((y - f[1] - f[0] * W)**2) / s**2
        for y, f in zip(data, fits)]
show("Residual chi-square (4 dof)", chi2, "", 2)
show("Offset d", fits[:, 1] + chi - (1 - fits[:, 0]) * Wm, digits=4)
show("Fitted CNL", c_fit)
show("First-order error, fitted values", sigma_c(fits[:, 0], c_fit))
naive = np.sqrt(var_a + c_fit**2 * var_S + s_chi**2) / (1 - fits[:, 0])
show("Same, covariance dropped", naive)
show("First-order error, true values", sigma_c(S_true, cnl))
show("Error with perfect barriers", s_chi / (1 - S_true))
show("Fitted S, scatter reversed", reverse[:, 0], "", 4)
show("Fitted CNL, scatter reversed", c_reverse)
for number, (kind, ends) in enumerate(sets, 1):
    limits = "" if ends is None else f" {ends[0]:.3f} to {ends[1]:.3f} eV"
    print(f"95 % set, case {number}: {kind}{limits}")
show("Simulated coverage of set", set_cover, "", 4)
show("Simulated coverage of error bar", bar_cover, "", 4)
show("Case 3 tail: distance from mean W", tail_at, digits=1)
show("Tail probability: formula, simulated",
     [tail_formula, tail_simulated], "", 4)
show("First-order error including W errors", sigma_with_W)
show("Unpinned data, mean slope: formula, sim.",
     [slope_formula, false_slope], "", 4)
show("False CNL from mean line of unpinned data", false_c)
show("Largest depletion-charge barrier shift",
     1e3 * max(all_charge_shift), "meV", 1)
show("Layer-free image lowering, min and max",
     1e3 * np.array([min(all_lowering), max(all_lowering)]), "meV", 1)
show("CNL shift, depletion charge", shift_charge)
show("CNL shift, charge and layer-free image force", shift_both)
show("Largest layer field", max_layer_field, "MV/cm", 2)
show("Tunnelling energy E00", 1e3 * E00, "meV", 2)
show("E00/kT", E00 / kT, "", 3)
show("Barrier error from absolute current", current_error)
print(f"Largest surface holes/donors: {hole_ratio:.1e}")
print("all tests passed")
```

Output:

```
Work functions W: 4.3 4.5 4.6 4.8 5.0 5.2 eV
Added scatter: 0.03 -0.02 0.02 0.04 -0.03 0.02 eV
Affinity, gap, true CNL: 4.07 1.42 4.90 eV
CNL above valence band: 0.59 eV
Errors: barrier, affinity, W: 0.03 0.02 0.05 eV
Permittivities: GaAs, layer: 12.9 9.0
Masses: electron, hole, layer: 0.067 0.500 0.300 m0
Layer thickness: 1.0 nm
Layer tunnel barrier: 2.0 eV
Donor density: 1.0e+16 cm^-3
Temperature; kT in eV: 300.0000 0.0259 (K; eV)
Mean W: 4.7333 eV
Q: 0.5533 eV^2
Standard error of slope: 0.0403
Standard error of intercept: 0.1913 eV
Covariance(a,S): -0.007699 eV
Correlation(a,S): -0.99795
z for 95 %: 1.960
Set bounded for fitted S below: 0.921
Three cases, interface states (cm^-2 eV^-1): 1e+14 1e+13 1e+12
True S: 0.3322 0.8326 0.9803
Barriers, case 1: 0.661 0.677 0.750 0.837 0.833 0.950 eV
Barriers, case 2: 0.360 0.477 0.600 0.787 0.883 1.100 eV
Barriers, case 3: 0.272 0.418 0.556 0.772 0.898 1.144 eV
Fitted S: 0.3195 0.8199 0.9676
Fitted intercept a: -0.7277 -3.1799 -3.9035 eV
Residual chi-square (4 dof): 4.35 4.35 4.35
Offset d: 0.1213 0.0379 0.0133 eV
Fitted CNL: 4.912 4.944 5.144 eV
First-order error, fitted values: 0.036 0.139 0.887 eV
Same, covariance dropped: 0.406 1.539 8.742 eV
First-order error, true values: 0.037 0.146 1.238 eV
Error with perfect barriers: 0.030 0.119 1.015 eV
Fitted S, scatter reversed: 0.3448 0.8453 0.9929
Fitted CNL, scatter reversed: 4.888 4.849 3.782 eV
95 % set, case 1: interval 4.843 to 4.985 eV
95 % set, case 2: interval 4.688 to 5.300 eV
95 % set, case 3: whole line
Simulated coverage of set: 0.9497 0.9505 0.9510
Simulated coverage of error bar: 0.9514 0.9701 0.9973
Case 3 tail: distance from mean W: 3.0 eV
Tail probability: formula, simulated: 0.1106 0.1090
First-order error including W errors: 0.038 0.186 1.695 eV
Unpinned data, mean slope: formula, sim.: 0.9864 0.9866
False CNL from mean line of unpinned data: 4.737 eV
Largest depletion-charge barrier shift: 7.4 meV
Layer-free image lowering, min and max: 14.2 24.3 meV
CNL shift, depletion charge: -0.003 -0.030 -0.244 eV
CNL shift, charge and layer-free image force: -0.036 -0.152 -0.783 eV
Largest layer field: 3.99 0.98 0.13 MV/cm
Tunnelling energy E00: 2.00 meV
E00/kT: 0.077
Barrier error from absolute current: 0.205 eV
Largest surface holes/donors: 7.1e-03
all tests passed
```
